\section*{Wannier interpolation of electron-phonon matrix elements and the polar dipole term, part 2}

In a three-dimensional insulator in a static mean field, electron--phonon matrix elements $g^W(k,q)$ in the Wannier gauge are interpolated by a double Fourier series with phases $e^{ik\cdot R_e+iq\cdot R_p}$ and coefficients $g(R_e,R_p)=\langle w_{m0}|\partial_{\kappa\alpha p}V|w_{nR_e}\rangle$. A truncated series cannot follow
\begin{equation}
g^W_{mn,\kappa\alpha}(k,q)=\frac{4\pi i}{\Omega}\,\frac{(qZ_\kappa)_\alpha}{q\epsilon q}\,\delta_{mn}+O(q^0),
\label{eq:lead}
\end{equation}
so $g^S=g^W-g^L$ is interpolated and $g^L$ added back, with
\begin{equation}
g^L_{mn,\kappa\alpha}(q)=\delta_{mn}\frac{4\pi i}{\Omega}\sum_{p=q+G\neq0}\frac{(pZ_\kappa)_\alpha}{p\epsilon p}\,e^{-p\epsilon p/4\Lambda^2}\,e^{ip\cdot(r_n-\tau_\kappa)} .
\label{eq:gL}
\end{equation}

Hartree atomic units are used; the electron charge is $-1$; vectors are not bold. $\Omega$ is the cell volume, $G$ a reciprocal-lattice vector, $\tau_\kappa$ the position of atom $\kappa$, $r_n$ the centre of Wannier function $w_n$, $\Lambda$ a free inverse length, $\epsilon$ the clamped-ion dielectric tensor, $P$ the polarisation. The Born charge is $Z_{\kappa,\beta\alpha}=\Omega\,\partial P_\beta/\partial\tau_{\kappa\alpha}$ at zero macroscopic field, and $(qZ_\kappa)_\alpha=\sum_\beta q_\beta Z_{\kappa,\beta\alpha}$. Bloch states are normalised per cell, in $N$ cells. A mode couples through $g_\nu=\sum_{\kappa\alpha}e_{\kappa\alpha,\nu}\,g_{\kappa\alpha}/\sqrt{2M_\kappa\omega_\nu}$.

On grids of $N_k$ and $N_q$ points, with dual supercell translations $T_e,T_p$,
\begin{equation}
\tilde g(R_e,R_p)=\frac1{N_kN_q}\sum_{k,q}e^{-ik\cdot R_e-iq\cdot R_p}g^W(k,q)=\sum_{T_e,T_p}g(R_e+T_e,R_p+T_p).
\label{eq:inv}
\end{equation}

Barred responses omit the $G=0$ Coulomb term. The $G=0$ induced charge and potential obey
\begin{equation}
\rho_0=\bar\rho^{\kappa\alpha}(q)+\bar\Pi(q)\,\phi_0,\qquad q^2\phi_0=4\pi\rho_0 ,
\label{eq:split}
\end{equation}
\begin{equation}
\Omega\,\bar\rho^{\kappa\alpha}=e^{-iq\cdot\tau_\kappa}\Big[-i(qZ_\kappa)_\alpha-\tfrac12\,q_\beta q_\gamma Q_{\kappa\alpha}^{\beta\gamma}+O(q^3)\Big],
\label{eq:rho}
\end{equation}
with $Q$ the dynamical quadrupole. The full perturbation is the barred one, plus $V_0e^{iq\cdot r}$ with $V_0=-\phi_0$, plus the local potential $V_0$ induces:
\begin{align}
g^W_{mn,\kappa\alpha}=\bar g^W_{mn,\kappa\alpha}(k,0)+\frac{4\pi}{\Omega\,q\epsilon q}\Big\{&i(qZ_\kappa)_\alpha\delta_{mn}-(qZ_\kappa)_\alpha\,q\cdot\big[A_{mn}-\tau_\kappa\delta_{mn}\big]\nonumber\\
&-(qZ_\kappa)_\alpha\,q\cdot\mathcal V_{mn}+\tfrac12q_\beta q_\gamma Q^{\beta\gamma}_{\kappa\alpha}\delta_{mn}\Big\}+O(q).
\label{eq:full}
\end{align}
The $A_{mn}=i\langle u^W_{mk}|\partial_ku^W_{nk}\rangle$ term is the Berry term; $\mathcal V_\beta$ is the cell-periodic self-consistent potential produced by the perturbation $r_\beta$.

For $N_q\to\infty$, without damping and with $r=r_n-\tau_\kappa-R_p$,
\begin{equation}
g^L_{nn,\kappa\alpha}(0,R_p)=-\frac{(\epsilon^{-1}r)_\beta Z_{\kappa,\beta\alpha}}{\sqrt{\det\epsilon}\,(r\epsilon^{-1}r)^{3/2}} .
\label{eq:real}
\end{equation}

\subsection{Force constants and the Fr\"ohlich limit}

The barred second-order energy per cell is a Hermitian form in the displacement amplitudes and $\phi_0$, with $\partial E/\partial\phi_0^*=\Omega\rho_0$. Its cross term therefore gives a force constant $\Omega\,\bar\rho^{\kappa\alpha*}\phi_0$. With $\phi_0=4\pi\bar\rho^{\kappa'\beta}/q\epsilon q$, \eqref{eq:rho} and $(+i)(-i)=1$,
\begin{equation}
D^{\rm NA}_{\kappa\alpha,\kappa'\beta}=\frac{4\pi}{\Omega}\frac{(\hat qZ_\kappa)_\alpha(\hat qZ_{\kappa'})_\beta}{\hat q\epsilon\hat q}.
\label{eq:D}
\end{equation}
For a cubic diatomic crystal, $Z_C=-Z_A=Z$, $\epsilon=\epsilon_\infty$, and $1/\mu=1/M_A+1/M_C$. The longitudinal optical vector $e_C=\hat q\sqrt{\mu/M_C}$, $e_A=-\hat q\sqrt{\mu/M_A}$ is normalised, and $\sum_\kappa Z_\kappa\hat q\cdot e_\kappa/\sqrt{M_\kappa}=Z\sqrt\mu(1/M_C+1/M_A)=Z/\sqrt\mu$. Then \eqref{eq:D} gives $\omega_{\rm LO}^2=\omega_{\rm TO}^2+4\pi Z^2/(\Omega\mu\epsilon_\infty)$. In a static field the relative displacement obeys $\mu\omega_{\rm TO}^2w=ZE$ and adds $Zw/\Omega$ to $P$, so
\begin{equation}
\epsilon_0-\epsilon_\infty=\frac{4\pi Z^2}{\Omega\mu\omega_{\rm TO}^2},\qquad \omega_{\rm LO}^2=\omega_{\rm TO}^2\Big[1+\frac{\epsilon_0-\epsilon_\infty}{\epsilon_\infty}\Big]=\omega_{\rm TO}^2\frac{\epsilon_0}{\epsilon_\infty},
\label{eq:lst}
\end{equation}
the Lyddane--Sachs--Teller relation. Contracting \eqref{eq:lead} with the mode and using $4\pi Z^2/\Omega\mu=\omega_{\rm LO}^2\epsilon_\infty(\epsilon_0-\epsilon_\infty)/\epsilon_0$ from \eqref{eq:lst},
\begin{equation}
q^2|g_{\rm LO}|^2=\frac{4\pi}{\Omega\epsilon_\infty^2}\,\frac{4\pi Z^2}{\Omega\mu}\,\frac1{2\omega_{\rm LO}}=\frac{2\pi\omega_{\rm LO}}{\Omega}\Big(\frac1{\epsilon_\infty}-\frac1{\epsilon_0}\Big).
\label{eq:fr}
\end{equation}

\subsection{A model polar insulator}

The model is a tight-binding insulator in the Hartree approximation with round parameters, listed in the numerical output. An anion A has one orbital (the filled band) and a cation C has two. Hoppings join nearest A--C and nearest like atoms and vary as $e^{-\beta d}$, $\beta=0.6$ bohr$^{-1}$; site charges interact through $4\pi e^{-\sigma^2p^2}/p^2$, $\sigma=1.5$ bohr; orbitals move with their atoms. Exchange--correlation and intra-atomic polarisation are absent. The two conduction bands are Wannierised by projection on the C orbitals. The direct $g$ is a self-consistent finite-$q$ response that uses neither $Z$ nor $\epsilon$; $Z$ comes from Berry-phase differences and $\epsilon$ from the $q=0$ field response.

\paragraph{Triclinic cell.} A cation displaced self-consistently in a $4^3$ supercell gives $\langle w|\delta H|w\rangle$ equal to \eqref{eq:inv} to $3\times10^{-8}$ of the largest element. For $q\parallel x$, \eqref{eq:lead} gives $4\pi\times1.1451/(222.72\times1.5370)=0.0420$ Ha/bohr$^2$, and the part of $q\,g^W$ odd in $q$ is $0.04203i$. Over three directions \eqref{eq:lead} and \eqref{eq:D} hold to $1\times10^{-5}$ and $2\times10^{-5}$ of their largest components. $Z_C$ is nearly symmetric here ($-0.0435$ against $-0.0437$). The asymmetry, about $2\times10^{-4}$ of the largest element, lies below the asserted tolerance of $2\times10^{-3}$ but well above the $1\times10^{-5}$ residual, so the printed agreement, though not the assertion, selects the index order used in \eqref{eq:lead}. After the Berry term is removed a jump of $2.9\times10^{-3}$ Ha/bohr remains, which \eqref{eq:full} assigns to $Q$ and $\mathcal V$. Taken from the barred responses, these terms have largest elements $2.15\times10^{-3}$ and $0.78\times10^{-3}$ Ha/bohr for $q\parallel x$, and their sum reproduces the remainder to $10^{-6}$ Ha/bohr in the three directions.

\paragraph{Cubic cell.} For a CsCl-type cell with $a=6$ bohr, the static charge is $0.88$, $Z=1.170$ and $\epsilon_\infty=1.601$, so the coefficient in \eqref{eq:lead} is $4\pi\times1.170/(216\times1.6013)=0.0425$ Ha/bohr$^2$. Both sites are inversion centres, so $Q=0$; in this model $\mathcal V$ consists of site values, which vanish for an odd function. The remainder falls to $1\times10^{-6}$ Ha/bohr, and the small off-diagonal Berry term, $1.06\times10^{-4}$ Ha/bohr, is reproduced to $8\times10^{-8}$.

With $M_A=30$ u, $M_C=20$ u, $\mu=12$ u and $\omega_{\rm TO}=30$ meV, \eqref{eq:lst} gives $\epsilon_0=4.597$ and $\omega_{\rm LO}=30\sqrt{4.5967/1.6013}=50.8$ meV, as found by adding the non-analytic force constants of the response to the imposed $\omega_{\rm TO}$. Since $\omega_{\rm TO}$ is an input and $\epsilon_0$ is taken from \eqref{eq:lst}, this checks \eqref{eq:D}, not $\epsilon_0$ independently. In \eqref{eq:fr}, $1/1.6013-1/4.5967=0.407$ and $2\pi\times50.83\times0.407/216=0.602$ meV\,Ha/bohr$^2$, whose root is $q|g_{\rm LO}|=128.0$ meV/bohr $=242$ meV/\AA, equal to the direct value. The transverse modes give less than $10^{-5}$ meV/bohr.

On $6^3\times6^3$ grids, for the cation displaced along $x$, the weight $|\tilde g|^2$ at $R_e$ two or more cells away is $1.4\times10^{-4}$ of the total in the Wannier gauge and $0.87$ with random Bloch phases. At $R_e=0$, over $R_p$ two or more cells away, the subtraction leaves $0.018$ of the norm taken over both atoms and all three displacement directions. At $R_p=2a\hat x$ the raw element, $0.00380$ Ha/bohr, lies well below $Z/\epsilon R^2=0.00507$. Most of the shortfall is present in $g^L$ on the same grid, $0.00380+0.00021=0.00401$, and so belongs to the image sum in \eqref{eq:inv}. Its leading part follows from omitting $p=0$ in a cubic supercell of side $L$: this adds a neutralising background, the point-charge potential gains $2\pi r^2/3\epsilon L^3$, and its gradient multiplies \eqref{eq:real} by $1-(4\pi/3)(R/L)^3=0.84$ at $R/L=1/3$, giving $0.0043$. Higher orders must bring the odd function to zero at $R=L/2$.

Interpolation was compared at an off-grid $k$ and $q=s(1,0.5,0.25)$ in reduced units. The errors are norms over $\kappa\alpha mn$ relative to the direct $g^W$, with $\Lambda=0.5$ bohr$^{-1}$:
\begin{center}
\begin{tabular}{lcccc}
$s$ & 0.01 & 0.03 & 0.08 & 0.25\\
plain, $2^3$ $q$ & 0.999 & 0.995 & 0.968 & 0.730\\
plain, $6^3$ $q$ & 0.993 & 0.934 & 0.598 & 0.141\\
subtracted, $2^3$ $q$ & 0.0003 & 0.0010 & 0.0071 & 0.062\\
subtracted, $6^3$ $q$ & 0.0004 & 0.0005 & 0.0019 & 0.0019\\
$6^3$ $q$, $r_n\to0$ & 0.055 & 0.156 & 0.287 & 0.113
\end{tabular}
\end{center}
Changing $\Lambda$ to $0.35$ or $0.70$ bohr$^{-1}$ leaves the $6^3$ errors unchanged to four decimals. At small $s$ the subtracted errors level off near $4\times10^{-4}$ instead of falling as $q$; the residual Berry jump, $1.06\times10^{-4}$ Ha/bohr against $0.0425/0.0120\approx3.5$ Ha/bohr, would give only a few times $10^{-5}$. In this test the direct and coarse $g$ use an $8^3$ $k$ mesh for the response while $\epsilon$ comes from a $10^3$ mesh and $Z$ from Berry-phase strings of 48 points, and $Z/\epsilon$ on the $8^3$ mesh is lower by about $3.5\times10^{-4}$ in relative terms, which accounts for the size of the floor. The errors belong to a centrosymmetric model with a weak residual jump; interpolation in the triclinic cell was not tested.

For the lowest conduction band, with the $\Gamma$ pattern and frequency of the LO mode held fixed, $|q|=0.0120$ bohr$^{-1}$ gives $10\,656$ meV directly, $10\,660$ meV with subtraction and $79$ meV without. The size reflects the normalisation per cell; in $N^{-1}\sum_q|g|^2$ the weight $q^2dq$ cancels the divergence. At $|q|=0.30$ bohr$^{-1}$ the direct and subtracted values are $290$ meV, while \eqref{eq:fr} gives $427$ meV, since it is the leading order alone. Evaluating the split \eqref{eq:split} at this $q$ locates the shortfall. The barred charge of the mode is $0.727$ of its long-wave value; the anion and cation parts, of weights $\mu/M_A=0.4$ and $\mu/M_C=0.6$, differ in phase by $q\cdot\tau_C=0.25\times1.75\,\pi=1.37$, which alone gives $|0.6+0.4e^{1.37i}|=0.78$. The factor $e^{-\sigma^2q^2}=0.82$ in the kernel is largely offset by weaker screening at finite $q$, so the screened kernel is $0.942$ of $4\pi/\epsilon_\infty q^2$. The band overlap is $0.969$. The macroscopic part is then $427\times0.727\times0.942\times0.969\approx283$ meV. The barred element, of modulus $18$ meV and about $1.2$ rad out of phase with it, and the local potential induced by $V_0$, of $0.3$ meV, bring the total to $290$ meV.

\section*{Values computed for the example and the checks}
\begin{verbatim}
onsite A,C1,C2 [Ha]:  -0.1250   0.0750   0.1500 | beta 0.60 1/bohr, sigma 1.50 bohr
T0 AA,AC1,AC2,C1C1,C1C2,C2C2 [Ha]: -0.005 -0.020 -0.012 -0.010 -0.005 0.008 | core charges 1 1
test k (reduced): 0.10 0.05 0.20
triclinic cell rows [bohr]: 6.0 0.0 0.0 0.5 6.4 0.0 0.3 -0.4 5.8 | C at 0.46 0.53 0.55 | Omega 222.72 bohr^3
  Z_C row   1.1451  -0.0435  -0.0309 | eps row   1.5370  -0.0729  -0.0499
  Z_C row  -0.0437   1.1976   0.0442 | eps row  -0.0729   1.6454   0.0741
  Z_C row  -0.0309   0.0439   1.1345 | eps row  -0.0499   0.0741   1.5113
  static Q_C 0.8807 e, max|Z_A+Z_C| 7.1e-15 e
  rel. error of 1/q law 9.6e-06, of D_NA 1.8e-05
  q*g(C,x) along x: direct 0.04203, formula 0.04203 (imag, Ha/bohr^2)
  O(q^0) remainder beyond Berry term: 2.93e-03 Ha/bohr
  Rp [2, 0, 0] |R| 12.00 bohr: |FT gL| 5.0231e-03, dipole law 5.0359e-03 Ha/bohr
  Rp [3, 0, 0] |R| 18.00 bohr: |FT gL| 2.2185e-03, dipole law 2.2382e-03 Ha/bohr
  Rp [1, 2, -1] |R| 15.90 bohr: |FT gL| 2.8171e-03, dipole law 2.8329e-03 Ha/bohr
  g(Re,Rp) supercell vs double FT: max|g| 0.01732 Ha/bohr, rel. diff 2.8e-08
cubic a 6.0 bohr, Omega 216.0 bohr^3, gap on 10^3 grid 0.1491 Ha
  static Q_C 0.8818 e, Z_C 1.1700 e, Z_A -1.1700 e, eps_inf 1.6013
  rel. error of 1/q law 1.2e-05, of D_NA 2.3e-05
  4 pi Z/(Omega eps) 0.04251 Ha/bohr^2
  O(q^0) remainder 1.3e-06; off-diagonal Berry term 1.060e-04, error 7.6e-08 Ha/bohr
  M_A 30 u, M_C 20 u, mu 12.0 u, w_TO 30.0 meV, eps_0 4.5967
  w_LO: response 50.829 meV, LST 50.828 meV
  q|g_LO|: response 127.96, Froehlich 127.96 meV/bohr (= 241.8 meV/Angstrom)
  q|g_TO| max 8.3e-06 meV/bohr
weight at Re >= 2 cells: Wannier gauge 1.4e-04, random Bloch gauge 0.87
g11(Re=0,Rp=1 a x; C,x): raw 0.01934, subtracted -0.00032, Z/(eps R^2) 0.02030 Ha/bohr
g11(Re=0,Rp=2 a x; C,x): raw 0.00380, subtracted -0.00021, Z/(eps R^2) 0.00507 Ha/bohr
norm ratio subtracted/raw over Rp >= 2 cells: 0.018
q = s*(1,0.5,0.25) reduced, s = 0.01 0.03 0.08 0.25 ; k grid 6^3, lambda 0.5 1/bohr
  q grid 2^3 rel. error raw 0.999 0.995 0.968 0.730 | subtracted 0.0003 0.0010 0.0071 0.0623
  q grid 3^3 rel. error raw 0.998 0.985 0.898 0.291 | subtracted 0.0004 0.0006 0.0032 0.0137
  q grid 6^3 rel. error raw 0.993 0.934 0.598 0.141 | subtracted 0.0004 0.0005 0.0019 0.0019
  6^3 without centre phase: 0.0546 0.1557 0.2867 0.1128
  6^3 lambda 0.35 1/bohr: 0.0004 0.0005 0.0019 0.0019
  6^3 lambda 0.70 1/bohr: 0.0004 0.0005 0.0019 0.0019
band interpolation error at k: 4.3e-05 Ha
|g_LO| lowest conduction band [meV]: |q| (1/bohr), direct, raw, subtracted, Froehlich
  0.0120    10656.3       79.4    10660.2    10665.5
  0.0360     3537.6      232.1     3539.4     3555.2
  0.0960     1288.9      517.1     1290.9     1333.2
  0.2999      290.0      310.4      290.0      426.6
\end{verbatim}
